\section*{Margin comments on the large-signal Read avalanche}

\paragraph{1. Premises and signs.}
The avalanche zone of a double-drift diode occupies $0<x<x_A$. Its field $F(t)>0$ points along $+x$ and is taken as uniform in $x$. Holes move along $+x$ and electrons along $-x$, both at the saturated speed $v$. Both carriers ionize at the same rate $\alpha(F)$ per unit path, with no delay. Diffusion and recombination are left out, and no ionization occurs outside the zone. With densities $p$ and $n$ and elementary charge $q$, the currents $J_p=qvp$ and $J_n=qvn$ are both positive, and the particle current density is $J=J_n+J_p$. Each ionizing collision creates one electron and one hole, so the continuity equations are
\begin{equation}
\frac{\partial p}{\partial t}=-\frac1q\frac{\partial J_p}{\partial x}+\alpha v(n+p),\qquad
\frac{\partial n}{\partial t}=\frac1q\frac{\partial J_n}{\partial x}+\alpha v(n+p).
\label{cont}
\end{equation}
The signs of the gradient terms differ because electrons travel towards smaller $x$.

\paragraph{2. Where the ``minus one'' comes from.}
Add the two equations and multiply by $q$. Since $q(n+p)=J/v$,
\begin{equation}
\frac1v\frac{\partial J}{\partial t}=\frac{\partial}{\partial x}(J_n-J_p)+2\alpha J .
\label{sum}
\end{equation}
A hole saturation current $J_{ps}$ enters at $x=0$, and an electron saturation current $J_{ns}$ enters at $x=x_A$. Hence $J_n-J_p=J-2J_{ps}$ at $x=0$ and $J_n-J_p=2J_{ns}-J$ at $x=x_A$. Now take $J$ as uniform in $x$ at each instant, which is a further premise, examined in comment 11. The difference of the end values is $-2J+2J_s$, where $J_s=J_{ns}+J_{ps}$. Integrating (\ref{sum}) over the zone gives the Read equation
\begin{equation}
\tau_A\frac{dJ}{dt}=2J(\alpha x_A-1)+2J_s,\qquad \tau_A=\frac{x_A}{v}.
\label{read}
\end{equation}
For $J_s=0$ no holes enter at $x=0$, so the current there is carried by electrons leaving the zone. At $x=x_A$ it is carried by holes leaving. Both drift zones therefore receive the same waveform $J(t)$.

\paragraph{3. Why the dc field cannot be chosen freely.}
Set $J_s=0$ and let the field be prescribed as $F=F_0+F_1\sin\omega t$, with $F_1>0$. Take the ionization rate as linear over the swing, $\alpha=\alpha_0+\alpha'F_1\sin\omega t$, where $\alpha_0=\alpha(F_0)$ and $\alpha'=d\alpha/dF>0$ at $F_0$. For $J>0$, division of (\ref{read}) by $\tau_AJ$ gives
\begin{equation}
\frac{d\ln J}{dt}=2v\left(\alpha_0-\frac1{x_A}\right)+2v\alpha'F_1\sin\omega t .
\label{log}
\end{equation}
Over one period the sine integrates to zero, and $\ln J$ changes by $2v(\alpha_0-1/x_A)\,2\pi/\omega$. A periodic current thus requires $\alpha_0x_A=1$. This condition fixes $F_0$, and it does not contain $F_1$.

\paragraph{4. The integration and its constant.}
With $\alpha_0x_A=1$, the integral of (\ref{log}) is
\begin{equation}
J=C\,e^{-b\cos\omega t},\qquad b=\frac{2\alpha'vF_1}{\omega}.
\label{expo}
\end{equation}
The field does not determine $C$, because (\ref{read}) with $J_s=0$ is homogeneous in $J$. The bias current supplies it: the time average of $J$ must equal the dc current density $J_0$. Define the modified Bessel functions of integer order by
\begin{equation}
I_n(b)=\frac1\pi\int_0^\pi e^{b\cos\theta}\cos n\theta\,d\theta .
\label{bessel}
\end{equation}
The substitution $\theta\to\pi-\theta$ shows that the same integral with $e^{-b\cos\theta}$ equals $(-1)^nI_n(b)$. For $n=0$ this is the average of the exponential, so $C=J_0/I_0(b)$. The even Fourier series of the exponential then gives
\begin{equation}
J=J_0\frac{e^{-b\cos\omega t}}{I_0(b)}
=J_0\left[1+2\sum_{n=1}^{\infty}(-1)^n\frac{I_n(b)}{I_0(b)}\cos n\omega t\right].
\label{series}
\end{equation}

\paragraph{5. Reading off the lag.}
The fundamental of (\ref{series}) is
\begin{equation}
J^{(1)}=-2J_0R(b)\cos\omega t
=2J_0R(b)\sin\left(\omega t-\frac\pi2\right),\qquad R(b)=\frac{I_1(b)}{I_0(b)}.
\label{fund}
\end{equation}
It lags the ac field by a quarter period at every amplitude. The full waveform shows the same delay. The current grows while $F>F_0$ and decays while $F<F_0$, so it peaks at $\omega t=\pi$, where the field falls through $F_0$. The peak is $J_0e^b/I_0(b)$. Since $J$ is even in $t$ and $\sin\omega t$ is odd, the average of $JF_1\sin\omega t$ vanishes. The particle current thus exchanges no mean power with the ac field of the avalanche zone.

\paragraph{6. Why the fundamental saturates at $2J_0$.}
Differentiation of (\ref{bessel}) gives $I_0'=I_1$. It also gives $I_1'$ as the integral with $\cos^2\theta=1-\sin^2\theta$. Integration by parts turns the $\sin^2\theta$ part into $I_1/b$, so $I_1'=I_0-I_1/b$. Therefore
\begin{equation}
R'=1-\frac Rb-R^2 .
\label{ricc}
\end{equation}
Let angle brackets denote averages over $0<\theta<\pi$ with weight $e^{b\cos\theta}$. Then $R=\langle\cos\theta\rangle<1$, and the same derivatives give $R'=\langle\cos^2\theta\rangle-\langle\cos\theta\rangle^2$. This is a variance and is positive. So $R$ increases from $R(0)=0$ and tends to a limit $L\le1$. By (\ref{ricc}), $R'$ tends to $1-L^2$. If this were positive, $R$ would grow without bound, so $L=1$. The fundamental amplitude $2J_0R$ rises towards $2J_0$ and stays below it.

\paragraph{7. How far the linear law allows $b$ to go.}
An ionization rate cannot be negative. At the lowest field this demands $\alpha'F_1\le\alpha_0=1/x_A$. Inserting this in (\ref{expo}) gives
\begin{equation}
b\le b_{\max}=\frac{2}{\omega\tau_A}.
\label{bmax}
\end{equation}
At fixed $\omega\tau_A$ the fundamental therefore reaches at most $2J_0R(b_{\max})$ within the stated premises. The limit $2J_0$ is approached within them if $\omega\tau_A\to0$ while $b\to\infty$ subject to (\ref{bmax}).

\paragraph{8. From the Bessel ratio to the avalanche frequency.}
The total current density in the zone is $J+\varepsilon\,dF/dt$, with permittivity $\varepsilon$. Its fundamental is
\begin{equation}
J_{\rm tot}^{(1)}=\left[\varepsilon\omega F_1-2J_0R(b)\right]\cos\omega t .
\end{equation}
Take out $\varepsilon\omega F_1$ and replace the remaining $F_1$ by $b\omega/(2\alpha'v)$:
\begin{equation}
J_{\rm tot}^{(1)}=\varepsilon\omega F_1\left[1-\frac{\omega_{r0}^2}{\omega^2}g(b)\right]\cos\omega t,
\quad
\omega_{r0}^2=\frac{2\alpha'vJ_0}{\varepsilon},
\quad
g(b)=\frac{2I_1(b)}{b\,I_0(b)} .
\label{res}
\end{equation}
The total fundamental vanishes when $\omega^2=\omega_r^2$, where
\begin{equation}
\omega_r^2=\omega_{r0}^2\,\frac{2I_1(b)}{b\,I_0(b)} .
\label{wr}
\end{equation}
A positive bracket in (\ref{res}) means that the current leads the field, as in a capacitor. A negative bracket means that it lags, as in an inductor. The field has no harmonics by premise, so the harmonics of $J$ with $n\ge2$ appear unchanged in the total current.

The factor $g$ is a true reduction. The integration by parts of comment 6 gives $R/b=\langle\sin^2\theta\rangle$. Hence $g=\langle1-\cos2\theta\rangle$, or
\begin{equation}
g(b)=1-\frac{I_2(b)}{I_0(b)}=1-\frac{b^2}{8}+O(b^4).
\label{g}
\end{equation}
The power series of $I_2$ has positive coefficients, so $0<g<1$ for $b>0$. In the limit $b\to0$ the small-signal value $\omega_{r0}$ returns.

\paragraph{9. Resonance at fixed field amplitude.}
Formula (\ref{wr}) is explicit at fixed $b$. At fixed $F_1$, however, $b$ itself depends on $\omega$. Put $s=\omega/\omega_{r0}$ and $\kappa=2\alpha'vF_1/\omega_{r0}$, so that $b=\kappa/s$. The condition $s^2=g(\kappa/s)$ becomes, after division by $s$,
\begin{equation}
s=\frac2\kappa\,R\!\left(\frac\kappa s\right).
\label{fixed}
\end{equation}
As $s$ runs from zero to infinity, the right side falls from $2/\kappa$ to zero, because $R$ is increasing. The left side rises from zero. There is one root, and it lies below 1 because $s^2=g<1$.

\paragraph{10. What a small saturation current would change.}
Restore $J_s$ in (\ref{read}), keep $J_0$ and $F_1$ fixed, and let the dc field shift by $\Delta F_0$. Divide by $\tau_AJ$ and average over a period. The average of $d\ln J/dt$ vanishes, which leaves
\begin{equation}
\alpha'\Delta F_0+\frac{J_s}{x_A}\,\overline{\left(\frac1J\right)}=0 .
\end{equation}
To first order in $J_s$, the waveform (\ref{series}) may be used in the average. It gives $\overline{1/J}=I_0(b)^2/J_0$, and
\begin{equation}
\Delta F_0=-\frac{J_s}{J_0}\,\frac{I_0(b)^2}{\alpha'x_A}.
\label{shift}
\end{equation}
The ac swing multiplies the small-signal shift by $I_0(b)^2$, because the injected carriers weigh most when $J$ is low.

\paragraph{11. What the factor 2 owes to a uniform current.}
The difference of the two equations (\ref{cont}) reads $\partial J/\partial x=-q\,\partial(p-n)/\partial t$. For $J_s=0$ and $\alpha x_A=1$ the static currents are $J_p=Jx/x_A$ and $J_n=J(1-x/x_A)$. Inserting this profile for slow changes gives
\begin{equation}
J(x,t)=J_e+\frac xv\left(1-\frac x{x_A}\right)\frac{dJ_e}{dt},
\qquad
\bar J=J_e+\frac{\tau_A}{6}\frac{dJ_e}{dt},
\label{profile}
\end{equation}
where $J_e$ is the current at either end and $\bar J$ is the average over $x$. The integrated form of (\ref{sum}) is $\tau_A\,d\bar J/dt=-2J_e+2\alpha x_A\bar J$. To first order in the slow rate and in $\alpha x_A-1$ it becomes
\begin{equation}
\tau_A\frac{dJ_e}{dt}=2(\alpha x_A-1)J_e+\frac{\tau_A}{3}\frac{dJ_e}{dt}
\quad\Longrightarrow\quad
\tau_A\frac{dJ_e}{dt}=3(\alpha x_A-1)J_e .
\label{three}
\end{equation}
The small nonuniformity matters because it multiplies a generation term that nearly cancels the outflow. The factor 2 in $b$ and in $\omega_{r0}^2$ thus belongs to the uniform-current premise. In the slow limit of (\ref{three}) it becomes 3, and the steps from (\ref{log}) to (\ref{fund}) keep their form with the new $b$.

\paragraph{12. A silicon double-drift model at millimetre waves.}
Take a frequency of 60 GHz and a temperature of 300 K. The static dielectric constant of Si is 11.7 (compiled value, Ioffe Institute). The other parameters are assumed: $x_A=$ 150 nm, $v=$ 10⁷ cm/s, $\alpha'=$ 0.3 V$^{-1}$, $J_0=$ 3 × 10⁴ A/cm$^2$ and $F_1=$ 10⁵ V/cm. The uniform-current form (\ref{read}) is used throughout.

The transit time $\tau_A$ is 1.50 ps, and $\omega\tau_A=$ 0.565. Equation (\ref{expo}) gives $b=$ 1.59. This lies below the limit $b_{\max}=$ 3.54 from (\ref{bmax}), so the linear ionization rate stays positive throughout the cycle.

The Bessel ratio is $R=$ 0.618. The fundamental has an amplitude of 3.71 × 10⁴ A/cm$^2$, which is 1.24 times $J_0$, and the current peaks at 2.82 times $J_0$. The largest fundamental allowed by (\ref{bmax}) is 1.69 times $J_0$.

The small-signal avalanche frequency $\omega_{r0}/2\pi$ is 66.3 GHz. At the working $b$ the factor $g$ is 0.777, and (\ref{wr}) gives $\omega_r/2\pi=$ 58.5 GHz. If $F_1$ is held fixed and the frequency is varied, (\ref{fixed}) places the resonance at 58.1 GHz.

The bracket in (\ref{res}), taken at 60 GHz, is −0.223 for a vanishing signal and 0.0506 for the working amplitude. In this model the avalanche zone is therefore inductive at small signal and capacitive at the chosen field swing, because the reduced avalanche frequency has passed below the operating frequency.